# Optical ionization of a deep trap with strong lattice relaxation

## Problem

An electron trap in an amorphous oxide semiconductor has a thermal ionization energy of 0.8 eV. Its coupling to the lattice is described by one vibrational mode of phonon energy 40 meV, with Huang-Rhys factor 10. Find the vertical optical ionization energy, and the full width at half maximum of the vibrational broadening at low temperature.

The thermal ionization energy \(E_{\rm th}\) is the energy difference between two relaxed states: the filled trap in its lowest vibrational state, and the empty trap in its lowest vibrational state with the electron at rest at the conduction-band edge. The broadening is asked for at a fixed final energy of the electron, namely the band edge.

## A tempting solution

The photon takes the electron from the trap to the band edge. Heat does the same in thermal emission. The initial and final states are the same, so by energy conservation the photon must supply the same energy, 0.8 eV. The Huang-Rhys factor and the phonon energy describe what the lattice does afterwards and do not enter.

Broadening comes from the vibration of the lattice. At low temperature the thermal energy \(kT\) vanishes, the atoms sit at their equilibrium positions, and every trap absorbs at the same energy. The width therefore goes to zero.

## Where it fails

The first argument takes the final state of the optical transition to be the relaxed one. Energy conservation does permit a photon of 0.8 eV to ionize the trap, but it does not say how probable this is. The atoms hardly move while the electron is being excited. They are left in the arrangement that suited the filled trap, which is a strained arrangement for the empty one. The photon has to pay for that strain, and the lattice later releases it as phonons.

The second argument treats the atoms as classical particles. A quantum oscillator in its ground state still has a spread of positions. Since the energy needed for ionization depends on position, that spread gives a width which survives at zero temperature.

Both faults are repaired by writing down the vibrational energy of the two charge states.

## The two vibrational Hamiltonians

Let \(q\) be the dimensionless coordinate of the mode and \(p\) its momentum, with \([q,p]=i\). The origin of \(q\) is the equilibrium position of the filled trap, and that of the empty trap is \(q_0\). The coupling is taken as linear, so that ionization shifts the equilibrium position but leaves the frequency unchanged:

\[
H_g=\frac{\hbar\omega}{2}\left(p^2+q^2\right),\qquad
H_e=E_{\rm th}+\frac{\hbar\omega}{2}\left[p^2+(q-q_0)^2\right].
\]

Both oscillators have zero-point energy \(\hbar\omega/2\). It cancels in the difference of the lowest levels, so the constant in \(H_e\) is indeed \(E_{\rm th}\).

The strain energy of the empty trap at the old position \(q=0\) is \(\hbar\omega q_0^2/2\). The Huang-Rhys factor is this energy counted in phonons:

\[
S=\frac{q_0^2}{2},\qquad E_{\rm rel}=S\hbar\omega .
\]

## The vertical energy

The kinetic terms are the same in both Hamiltonians, so their difference depends on position alone:

\[
\Delta(q)=H_e-H_g
=E_{\rm th}+\frac{\hbar\omega}{2}\left[(q-q_0)^2-q^2\right]
=E_{\rm th}+\frac{\hbar\omega q_0^2}{2}-\hbar\omega q_0\,q .
\]

A vertical transition from the equilibrium position of the filled trap has \(q=0\). Its energy is

\[
E_{\rm opt}=E_{\rm th}+S\hbar\omega
=0.8+10\times0.040=1.2\ {\rm eV},
\]

or \(1.92\times10^{-19}\) J. The relaxation energy is added because the photon creates the empty trap in a strained lattice. In terms of this energy,

\[
\Delta(q)=E_{\rm opt}-\hbar\omega q_0\,q .
\]

## The width at low temperature

In the Condon approximation the electronic matrix element does not depend on \(q\). The vibrational state \(|0\rangle\) of the filled trap is then left unchanged by the excitation and is projected on the levels \(|n_e\rangle\) of the empty trap. The probability of creating \(n\) phonons is \(W_n=|\langle n_e|0\rangle|^2\), at photon energy \(E_{\rm th}+n\hbar\omega\).

The mean and variance follow without computing any overlap. Let \(E_0=\hbar\omega/2\) be the initial vibrational energy. Because \(H_g|0\rangle=E_0|0\rangle\),

\[
(H_e-E_0)|0\rangle=(H_g+\Delta-E_0)|0\rangle=\Delta|0\rangle .
\]

The mean photon energy is the expectation value of \(H_e-E_0\), which is \(\langle0|\Delta|0\rangle\). The mean square is the squared length of the vector \((H_e-E_0)|0\rangle\), which is \(\langle0|\Delta^2|0\rangle\). These two moments are therefore the moments of \(\Delta(q)\) over the position distribution of the ground state.

With \(q=(a+a^\dagger)/\sqrt2\), where \(a\) lowers the vibrational state of the filled trap, one has \(\langle q\rangle=0\). In \(\langle q^2\rangle\) only \(aa^\dagger\) contributes, so \(\langle q^2\rangle=1/2\). The mean is thus \(E_{\rm opt}\), and the variance is

\[
\sigma^2=(\hbar\omega q_0)^2\langle q^2\rangle
=(\hbar\omega)^2\frac{q_0^2}{2}=S(\hbar\omega)^2 .
\]

The standard deviation is

\[
\sigma=\sqrt{S}\,\hbar\omega=\sqrt{10}\times0.040=0.126\ {\rm eV}.
\]

For a Gaussian, half maximum lies at a distance \(x\) from the centre with \(\exp(-x^2/2\sigma^2)=1/2\), hence \(x=\sigma\sqrt{2\ln2}\). The full width is twice this:

\[
\Gamma=2\sqrt{2\ln2}\,\sqrt S\,\hbar\omega
=2.355\times0.1265=0.298\ {\rm eV},
\]

or \(4.77\times10^{-20}\) J. The width near 0.3 eV is the full width at half maximum; the standard deviation is less than half of it.

As a test, \(H_e\) was diagonalized in the oscillator states of the filled trap. The resulting levels and overlaps give a mean of 1.200000 eV and a standard deviation of 0.126491 eV, in agreement with the formulas.

## Why the shape is nearly Gaussian

The variance alone does not fix the shape. The overlaps do. The operator that lowers the vibrational state of the empty trap is \(b=a-q_0/\sqrt2=a-\sqrt S\), since this gives \(q-q_0=(b+b^\dagger)/\sqrt2\). As \(a|0\rangle=0\), it follows that \(b|0\rangle=-\sqrt S|0\rangle\). Multiply from the left by \(\langle n_e|\) and write \(c_n=\langle n_e|0\rangle\):

\[
\sqrt{n+1}\,c_{n+1}=-\sqrt S\,c_n
\quad\Longrightarrow\quad
c_n=\frac{(-\sqrt S)^n}{\sqrt{n!}}\,c_0 .
\]

The probabilities must add to one, which requires \(|c_0|^2=e^{-S}\). Therefore

\[
W_n=e^{-S}\frac{S^n}{n!},
\]

a Poisson distribution. The first error can now be given a size. The transition at 0.8 eV creates no phonons, and its weight is \(W_0=e^{-10}=4.5\times10^{-5}\). It is allowed by energy conservation and almost absent from the spectrum.

For large \(S\), put \(n=S+x\) and use Stirling's formula, \(\ln n!\simeq n\ln n-n+\tfrac12\ln(2\pi n)\). Then

\[
\ln W\simeq x-(S+x)\ln\!\left(1+\frac xS\right)-\frac12\ln[2\pi(S+x)] .
\]

Expanding the logarithms for \(|x|\ll S\) gives

\[
\ln W\simeq-\frac12\ln(2\pi S)-\frac{x^2}{2S}
-\frac{x}{2S}+\frac{x^3}{6S^2}.
\]

The quadratic term is a Gaussian of variance \(S\) in phonon number. The last two terms are of order \(1/\sqrt S\) when \(x\sim\sqrt S\), and they make the line slightly asymmetric. Near the top the cubic term is negligible, and the maximum satisfies \(-x/S-1/(2S)=0\), so \(x=-1/2\). The smooth envelope should peak half a phonon below the mean, at 1.18 eV. A numerical search on the envelope, with \(n!\) continued to non-integer \(n\), finds 1.180 eV and a full width of 0.297 eV. The Gaussian width is accurate to about 0.2% of its value here, although the peak and the mean differ by 20 meV.

In the one-mode model the line is a comb with 40 meV spacing, and the Gaussian is its envelope. About seven spacings fit in the full width. For \(S\ll1\) the formulas for the mean and variance still hold, but most of the weight is in the zero-phonon line. The shape is then far from Gaussian, and the vertical energy lies between lines, a small distance \(S\hbar\omega\) above the zero-phonon line.

## What low temperature means

At temperature \(T\) the filled trap may start in a vibrational state \(|m\rangle\). The moment argument holds for each such state, with \(\langle q\rangle=0\) and \(\langle q^2\rangle=m+\tfrac12\). The mean transition energy stays at \(E_{\rm opt}\). Averaging \(m\) with the Bose distribution gives

\[
\langle q^2\rangle=\frac{1}{e^{\hbar\omega/kT}-1}+\frac12
=\frac12\coth\frac{\hbar\omega}{2kT},
\qquad
\sigma^2(T)=S(\hbar\omega)^2\coth\frac{\hbar\omega}{2kT}.
\]

The width exceeds its zero-temperature value by 1% at about 101 K, so for this mode low temperature means below roughly 100 K. At 300 K, \(kT=25.9\) meV, the hyperbolic cotangent is 1.54, and the Gaussian width is \(0.298\sqrt{1.54}=0.370\) eV. A sum over thermally occupied initial states, using the diagonalized levels, confirms this variance. The envelope of the thermal comb is not exactly Gaussian, and its full width is 0.367 eV.

For \(kT\gg\hbar\omega\), \(\coth(\hbar\omega/2kT)\to2kT/\hbar\omega\), and the variance becomes

\[
\sigma^2\to2S\hbar\omega\,kT=2E_{\rm rel}kT .
\]

This is the classical result, and it vanishes with \(T\), as the tempting solution supposed. Used at 300 K it gives \(\sigma=\sqrt{2\times0.4\times0.0259}=0.144\) eV and a full width of 0.34 eV, about 8% below the quantum value. As \(T\to0\) it misses the whole width.

There is a limit in which a vanishing width is right. Hold \(E_{\rm rel}\) fixed and let \(\hbar\omega\to0\), as for very heavy atoms. At zero temperature \(\sigma^2=E_{\rm rel}\hbar\omega\to0\). The line becomes sharp, but at \(E_{\rm th}+E_{\rm rel}\), not at \(E_{\rm th}\). The classical lattice removes the width and leaves the shift.

## What a photoionization spectrum shows

The final electron can have any kinetic energy in the band, so the spectrum is a broadened threshold and not a peak 0.3 eV wide. Suppose that without lattice coupling the signal would rise as the 3/2 power of the electron energy. With coupling,

\[
I(h\nu)\propto\sum_n W_n\,(h\nu-E_{\rm th}-n\hbar\omega)^{3/2},
\]

where the sum includes the terms with a positive bracket. At \(h\nu=1.2\) eV the signal is already 7% of its value at 1.6 eV. The onset has a tail below the vertical energy.

A threshold may be sought by plotting \(I^{2/3}\) against photon energy and extending a straight line to zero. Let \(y=h\nu-E_{\rm opt}\), well above \(\sigma\), and let \(u\) be the deviation of the vibrational energy from its mean. Since \(\langle u\rangle=0\) and \(\langle u^2\rangle=\sigma^2\),

\[
\langle(y-u)^{3/2}\rangle\simeq y^{3/2}\left(1+\frac{3\sigma^2}{8y^2}\right),
\qquad
I^{2/3}\propto y+\frac{\sigma^2}{4y}.
\]

The tangent at \(y_0\) has slope \(1-\sigma^2/4y_0^2\). To first order in \(\sigma^2\) it reaches zero at \(y=-\sigma^2/2y_0\). For a window from 1.6 to 2.0 eV the middle is \(y_0=0.6\) eV, and the shift is \(-0.016/1.2=-0.013\) eV. A straight-line fit to the full sum in this window gives a threshold of 1.185 eV, a shift of \(-0.015\) eV. The extrapolation thus finds nearly the vertical energy, provided that the 3/2 law holds throughout the window. A different electronic law would move the intercept. Even a smooth factor in the photon energy does so: a factor \(1/h\nu\) lowers the intercept in this window to 1.01 eV, and with \(1/(h\nu)^3\), as in the common model cross-section for a trap left neutral, the straight-line construction fails altogether. Such a factor has to be divided out first. An electron leaving a positively charged trap is another case: the Coulomb attraction strengthens the signal near the band edge and can lower the intercept by tenths of an electronvolt. The vertical energy then has to be found by fitting a spectrum that includes this attraction.

## Which thermal energy may be inserted

The formula for \(E_{\rm opt}\) needs the energy between relaxed states. An activation energy measured in thermal emission can be larger. If the lattice must climb classically to the point where the two potential curves cross, equating the curves gives

\[
\frac{\hbar\omega}{2}q_c^2=E_{\rm th}+\frac{\hbar\omega}{2}(q_c-q_0)^2
\quad\Longrightarrow\quad
q_c=\frac{E_{\rm opt}}{\hbar\omega q_0}.
\]

The crossing energy, measured from the minimum of the filled trap, is

\[
E_c=\frac{\hbar\omega}{2}q_c^2=\frac{E_{\rm opt}^2}{4E_{\rm rel}}
=\frac{1.44}{1.6}=0.90\ {\rm eV}.
\]

Subtracting \(E_{\rm th}\) and using \(E_{\rm opt}=E_{\rm th}+E_{\rm rel}\) leaves the barrier seen from the empty trap:

\[
E_c-E_{\rm th}
=\frac{(E_{\rm th}+E_{\rm rel})^2-4E_{\rm th}E_{\rm rel}}{4E_{\rm rel}}
=\frac{(E_{\rm th}-E_{\rm rel})^2}{4E_{\rm rel}}=0.10\ {\rm eV}.
\]

In this classical limit the rate of emission to the band edge has an activation energy of 0.9 eV, apart from a prefactor that varies as \(T^{-1/2}\). Inserting that value as \(E_{\rm th}\) would give a vertical energy of 1.3 eV. The capture barrier has to be subtracted first. At 300 K, where \(kT\) is below the phonon energy, the classical limit is not reached: tunnelling between the two curves reduces the slope of the Arrhenius plot to about 0.84 eV in this model, for emission to the band edge alone, and the amount to subtract is correspondingly smaller. Summed over the states of a parabolic band with a constant matrix element, the slope is 0.87 eV, or 0.83 eV after a factor \(T^{3/2}\) is divided out, so the prefactor removed from the data has to be stated.

## Changes in the lattice model

**Unequal frequencies.** Let the empty trap have frequency \(r\omega\), with \(q_0\) and \(E_{\rm th}\) held fixed and \(S\) still denoting \(q_0^2/2\). The zero-point energies no longer cancel, so the constant in \(H_e\) becomes \(E_{\rm th}+\hbar\omega(1-r)/2\). The energy difference is now

\[
\Delta=E_{\rm th}+\frac{\hbar\omega}{2}\left[1-r+(r^2-1)q^2-2r^2q_0q+r^2q_0^2\right].
\]

With \(\langle q^2\rangle=1/2\), the terms not containing \(S\) add up to \(\hbar\omega[(1-r)/2-(1-r^2)/4]=\hbar\omega(1-r)^2/4\). In the variance, \(q\) and \(q^2\) are uncorrelated by symmetry, and \(\langle q^4\rangle-\langle q^2\rangle^2=3/4-1/4=1/2\). Hence

\[
\langle\Delta\rangle=E_{\rm th}+r^2S\hbar\omega+\frac{\hbar\omega(1-r)^2}{4},
\quad
\sigma^2=(\hbar\omega)^2\left[r^4S+\frac{(r^2-1)^2}{8}\right].
\]

For \(r=0.9\) the mean falls to 1.124 eV and the Gaussian width to 0.241 eV. At fixed displacement, a 10% softening reduces the strain energy by 19%. The sign of the shift depends on what is held fixed. If instead the force on the mode at \(q=0\) after ionization keeps its value for \(r=1\), the displacement grows to \(q_0/r^2\), the strain energy rises by 23%, and the mean becomes 1.294 eV.

**Several modes.** For independent modes, relaxation energies and variances add. Replace the single mode by two, of 20 and 60 meV, each with Huang-Rhys factor 5. The relaxation energy is still \(0.1+0.3=0.4\) eV, but \(\sigma^2=5(0.020^2+0.060^2)=0.020\ {\rm eV}^2\), and the width rises to 0.333 eV. The vertical energy depends on the total relaxation energy; the width depends also on how it is shared among the modes.

## Beside a real amorphous oxide

Amorphous InGaZnO, used in thin-film transistors, has deep states in its gap, and the problem can be read as a model of one donor-like state. The values 0.8 eV, 10 and 40 meV are model parameters, not established constants of a particular defect. The assumption most plainly broken in an amorphous film is that all traps have the same surroundings. If site energies have an independent Gaussian spread of 0.10 eV, a rough assumed value, variances add and the low-temperature width becomes \(2.355\sqrt{0.1265^2+0.10^2}=0.38\) eV. At 300 K the same spread gives \(\sqrt{0.370^2+(2.355\times0.10)^2}=0.44\) eV.

This affects the analysis of data. In the one-mode model without disorder, \(\sigma^2/E_{\rm rel}=\hbar\omega\). Applied to the disordered low-temperature line, that rule gives \(0.026/0.4=0.065\) eV and \(S=0.4/0.065=6.2\), instead of 40 meV and 10. A low-temperature width yields the phonon energy only if one mode dominates, the relaxation energy is known, and static disorder is negligible or separately known. For the two modes above, even without disorder, the rule gives 50 meV, which is neither phonon energy.

The electrical conditions can matter too, depending on the field and the carrier density. A trap left positive attracts the departing electron with potential energy \(-A/x\), where \(A=e^2/4\pi\varepsilon\). A force \(F\) adds \(-Fx\). The maximum lies at \(x=\sqrt{A/F}\), and the barrier is lowered by \(2\sqrt{AF}\). At 0.01 MV/cm this is 38 meV for relative permittivity 4, which describes the electronic response alone. If the lattice has time to polarize, the permittivity is larger and the lowering smaller: 24 meV for a value of 10. For the value 4 the lowering grows as the square root of the field, to 120 meV at 0.1 MV/cm, so it cannot be neglected in the stronger fields near a transistor gate. Field tunnelling smears the band edge on a scale found by equating \(\hbar^2/2mL^2\) with \(FL\), which gives \((\hbar^2F^2/2m)^{1/3}=4.8\) meV at 0.01 MV/cm for a mass of 0.34 electron masses, and 22 meV at 0.1 MV/cm. Filling the band with \(10^{18}\) electrons per cm³ would raise the zero-temperature Fermi level by \(\hbar^2(3\pi^2n)^{2/3}/2m=10.7\) meV. This is below \(kT\) at 300 K, so the electrons are not strongly degenerate there. Electrons at this density would also screen the attraction of the trap within a few nanometres, so the barrier lowering of 38 meV applies only to a film with far fewer carriers. The field, permittivity, mass and density are rough illustrative choices. The 10% mode softening above, which lowers the mean transition energy by 76 meV at fixed displacement, is also an assumed value, so the order of these effects depends on the inputs.

## Numbers as computed

```
MAIN MODEL
thermal ionization energy: 0.800 eV
Huang-Rhys factor: 10.0 (dimensionless)
phonon energy: 40.0 meV
relaxation energy: 0.400 eV
vertical ionization energy: 1.200 eV
vertical ionization energy, converted: 1.923 1e-19 J
low-temperature standard deviation: 0.1265 eV
FWHM / standard deviation: 2.3548 (dimensionless)
low-temperature Gaussian FWHM: 0.2979 eV
low-temperature Gaussian FWHM, converted: 4.772 1e-20 J
mean from diagonalization: 1.200000 eV
standard deviation from diagonalization: 0.126491 eV
largest basis shift, 80 to 160 states: 6.7e-10 (eV or 1)
zero-phonon weight: 4.54e-05 (dimensionless)
Poisson envelope peak: 1.1798 eV
Poisson envelope FWHM: 0.2973 eV
TEMPERATURE, SPECTRUM AND CROSSING
temperature of use: 300 K
Gaussian FWHM at temperature of use: 0.370 eV
temperature for 1 percent wider line: 100.7 K
fit window lower end: 1.6 eV
fit window upper end: 2.0 eV
extrapolated optical threshold: 1.185 eV
signal at E_opt / signal at lower fit end: 0.071
crossing energy above filled minimum: 0.900 eV
crossing barrier above empty minimum: 0.100 eV
NEGLECTED EFFECTS (rough host parameters)
final/initial frequency ratio: 0.90 (dimensionless)
vertical energy with softer mode: 1.1241 eV
Gaussian FWHM with softer mode: 0.241 eV
two-mode phonon energy A: 20 meV
two-mode phonon energy B: 60 meV
Huang-Rhys factor of each of two modes: 5.0
two-mode vertical energy: 1.200 eV
two-mode Gaussian FWHM: 0.333 eV
site disorder standard deviation: 0.10 eV
FWHM with disorder, Gaussian formula: 0.380 eV
FWHM with disorder, direct convolution: 0.378 eV
electric field: 0.01 MV/cm
relative permittivity (high frequency): 4.0
effective mass / electron mass: 0.34
Coulomb barrier lowering: 37.9 meV
field tunnelling energy scale: 4.8 meV
electron density: 1.0e+18 cm^-3
zero-temperature band filling: 10.7 meV
thermal energy at temperature of use: 25.9 meV
```
